Gap maximum on heating from two oscillators with opposite gap coefficients

**What dimensions and symmetry fix**

Suppose that a semiconductor gap E depends on temperature T through two groups of lattice vibrations, with angular frequencies ω1 < ω2. One added quantum in every mode of group i changes the gap by a_i, an energy. I take a1 > 0 and a2 < 0 and ask whether the gap passes through a maximum on heating.

A constant added to E does not move a maximum. Nor does multiplying both coefficients by the same positive number, since this multiplies dE/dT by that number at every temperature. So the position of a maximum can depend on the coefficients through |a2|/a1 alone. The energies ħω1 and ħω2 set the thermal scale, and therefore

kT_max = ħω1 Φ(ω2/ω1, |a2|/a1),

with Φ a dimensionless function. What remains is to find when Φ exists and what it is.

Symmetry fixes how the gap depends on a vibration. Let Q be a mass-weighted normal coordinate, so that the vibrational energy is (P² + ω²Q²)/2. In a harmonic lattice Q and −Q are equally likely, so a gap term linear in Q averages to zero. If the gap is a smooth function of Q, the leading term that survives is gQ²/2, with g the second derivative of the gap with respect to Q. A degenerate band edge that is split by the displacement can violate this condition and is left out here.

**One oscillator**

In equilibrium the mean potential energy of a harmonic oscillator is half its mean energy:

ω²⟨Q²⟩/2 = ħω(n + 1/2)/2,
n = 1/(exp(x) − 1), x = ħω/kT.

Hence ⟨Q²⟩ = (ħ/ω)(n + 1/2), and the gap shift is

g⟨Q²⟩/2 = a(n + 1/2), a = ħg/(2ω).

For a group of modes with a common frequency, a is the sum of ħg/(2ω) over the modes. In a first-principles calculation g follows from three gaps with the atoms frozen in place, g ≈ [E(Q) + E(−Q) − 2E(0)]/Q² for small Q. These static gaps leave out the finite phonon frequency, which can matter for long waves, above all in polar crystals.

For the slope, dx/dT = −x/T, so

dn/dT = [exp(x)/(exp(x) − 1)²] x/T.

The bracket equals 1/[4 sinh²(x/2)], and 1/T = kx/(ħω). Therefore

dn/dT = (k/ħω) C(x), C(x) = (x/2)²/sinh²(x/2).

C is the heat capacity of the oscillator in units of k. It tends to 1 for x → 0 and to x² exp(−x) for large x.

Limit: at high temperature the slope of the shift is ka/(ħω) = kg/(2ω²), which is the classical result with ⟨Q²⟩ = kT/ω². The quantity that measures the response to heat is thus a/ω, not a. Since C > 0, one oscillator alone moves the gap in one direction and gives no maximum.

**Two oscillators**

Now let

E(T) = E_s + a1(n1 + 1/2) + a2(n2 + 1/2),

where E_s is the gap of the static lattice. The model assumes harmonic modes, a shift linear in the occupations, and constant a_i and ω_i. The slope is

dE/dT = k[(a1/ħω1) C(x1) − (|a2|/ħω2) C(x2)].

Define the ratio of the two classical responses, and the ratio of the two heat capacities:

r = (a1/ω1)/(|a2|/ω2), R(T) = C(x2)/C(x1).

Taking out a positive factor,

dE/dT = k(|a2|/ħω2) C(x1) [r − R(T)].

The sign of the slope is the sign of r − R. I look at the two ends first.

Cold end: R → (ω2/ω1)² exp[−ħ(ω2 − ω1)/kT] → 0. The slope is positive, because the lower mode is excited while the upper one is still frozen.

Hot end: both C tend to 1, so R → 1. The slope tends to k(a1/ħω1 − |a2|/ħω2), which is negative if r < 1.

So r < 1 guarantees a maximum. To show that there is one and no more, R must rise steadily. From ln C = 2 ln(x/2) − 2 ln sinh(x/2),

d ln C/d ln x = 2 − x coth(x/2).

On heating, x1 and x2 shrink by the same factor, so

d ln R/d ln x1 = x1 coth(x1/2) − x2 coth(x2/2).

With u = x/2, the function u coth u has the derivative

coth u − u/sinh²u = [sinh(2u)/2 − u]/sinh²u > 0,

because sinh(2u) > 2u. Since x2 > x1, the difference above is negative: R falls as x1 grows, and rises with temperature from 0 to 1. It meets r once if r < 1. If r ≥ 1 it stays below r at every finite temperature, and the gap keeps rising.

Within the model, then, the gap has a single maximum on heating if and only if

|a2|/ω2 > a1/ω1.

It is not enough that |a2| is larger than a1; the ratio |a2|/a1 must exceed ω2/ω1.

Test on sampled cases: I drew 80 parameter sets with ω2/ω1 between 1.2 and 4 and computed the occupations by summing over energy levels, for kT from 0.04 to 20 ħω1. The 40 sets with r between 0.1 and 0.9 each gave one maximum. The 40 sets with r between 1.1 and 3 gave none.

**Why the order of frequencies matters**

Give the negative coefficient to the lower mode instead, and let it still have the larger ratio. With L and H for the lower and higher mode,

dE/dT = k(|a_L|/ħω_L) C(x_L) [−1 + ρR], ρ = (a_H/ω_H)/(|a_L|/ω_L) < 1.

Since R < 1, the bracket is negative at all temperatures and the gap only falls. A maximum needs the positive mode to act first and the negative mode to win later. If ρ > 1, the argument of the last section with all signs reversed gives a minimum.

**Where the maximum lies**

Setting R = r and writing out C,

(ω2/ω1)² sinh²(x1/2)/sinh²(x2/2) = r.

Solve for the ratio of the sinh functions. The combination (ω2/ω1)²/r equals (ω2²/ω1²)(|a2|ω1)/(a1ω2), so

sinh(ħω2/2kT_max)/sinh(ħω1/2kT_max) = √M, M = |a2|ω2/(a1ω1).

This determines Φ, and it contains the coefficients through |a2|/a1 alone, as the scaling argument requires.

A case that can be solved in closed form is ω2 = 2ω1. Then sinh(x1)/sinh(x1/2) = 2 cosh(x1/2), and

kT_max = ħω1/[2 arcosh(√M/2)], M = 2|a2|/a1.

The arcosh is real and positive for M > 4, that is for |a2| > 2a1, which is the general criterion at this frequency ratio. As |a2| approaches 2a1 from above, the maximum moves to infinite temperature.

**Bounds for any frequency ratio**

For a lower bound, take the growing exponentials out of the sinh functions:

√M = exp[(x2 − x1)/2] (1 − exp(−x2))/(1 − exp(−x1)).

The last fraction exceeds 1 because x2 > x1. Hence ln M > x2 − x1 = ħ(ω2 − ω1)/kT_max, or

kT_max > ħ(ω2 − ω1)/ln M.

For an upper bound, integrate the logarithmic derivative of C between x1 and x2. At the maximum,

ln(1/r) = ln C(x1) − ln C(x2) = ∫ from x1 to x2 of [x coth(x/2) − 2]/x dx.

I need the inequality u coth u ≤ 1 + u²/3, or u cosh u ≤ (1 + u²/3) sinh u. Compare the coefficients of u^(2j+1), j ≥ 1, after multiplying by (2j+1)!. The left side gives 2j + 1 and the right side 1 + 2j(2j+1)/3. The right is at least as large because (2j+1)/3 ≥ 1. The coefficients of u agree, and for j ≥ 2 the inequality is strict.

With u = x/2 this becomes x coth(x/2) − 2 ≤ x²/6, so the integrand is at most x/6 and the integral is less than (x2² − x1²)/12. Therefore

kT_max < ħ√{(ω2² − ω1²)/[12 ln(1/r)]}.

Each bound becomes sharp in one limit. For r → 0 at fixed frequencies the maximum moves to low temperature, the neglected exponentials vanish, and the lower bound is approached. For r → 1 the maximum moves to high temperature, x is small, and the upper bound is approached. For ω2/ω1 = 1.5, the solution agrees with the lower bound to better than one part in a million at M = 10⁴, and with the upper bound to better than 0.5 % at r = 0.99.

**The high-temperature line and the return**

For small x, n + 1/2 = coth(x/2)/2 = 1/x + x/12 − …, so

E(T) ≈ E_s + kT(a1/ħω1 + a2/ħω2) + (a1ħω1 + a2ħω2)/(12kT).

The straight line approached at high temperature extrapolates back to the static gap E_s, not to the gap at T = 0. A tangent taken at a temperature where the last term still matters does not yet reach E_s. The true zero-temperature gap differs from E_s by (a1 + a2)/2. When a maximum exists, |a2| > a1ω2/ω1 > a1, so this zero-point shift is negative. A gap with such a maximum first rises on heating, although zero-point motion has lowered it.

Beyond the maximum the model gap falls without limit, so it regains its zero-temperature value once, where

a1n1 = |a2|n2.

**Numbers for a silver chalcopyrite regime**

I take ħω1 = 8 meV, ħω2 = 26 meV, a1 = 8 meV, a2 = −80 meV and E_s = 2.75 eV. These are round inputs in the rough regime of silver gallium sulfide, AgGaS2, whose heavy silver atoms favour modes of low energy. They have not been computed for that crystal.

The response ratios are a1/ħω1 = 1.00 and |a2|/ħω2 = 80/26 = 3.08, so r = 0.325 and a maximum exists. At fixed a1 and frequencies it would disappear for |a2| ≤ 8 × 26/8 = 26 meV.

The position follows from M = (80 × 26)/(8 × 8) = 32.5, or √M = 5.70. The bounds give 60.0 K < T_max < 78.2 K, and the numerical solution is

T_max = 73.2 K, kT_max = 6.31 meV.

As a test that does not use the Bose function, both oscillators were diagonalized on a coordinate grid and gQ²/2 was averaged with Boltzmann weights. The maximum of that gap also lies at 73.2 K.

There the occupations are n1 = 0.392 and n2 = 0.0165. The upper mode is hardly excited, but its coefficient is ten times larger:

a1n1 = 8 × 0.3916 = 3.13 meV,
a2n2 = −80 × 0.01649 = −1.32 meV.

The gap has risen by 1.81 meV, from 2.7140 to 2.7158 eV. The zero-point shift is (8 − 80)/2 = −36 meV, twenty times the rise. The gap is back at its zero-temperature value at 117.5 K.

Changes from the zero-temperature gap, with slopes:

20 K: +0.08 meV, +0.018 meV/K
50 K: +1.29 meV, +0.042 meV/K
100 K: +1.11 meV, −0.050 meV/K
200 K: −9.18 meV, −0.1355 meV/K
300 K: −24.1 meV, −0.158 meV/K

The classical limit of the slope is −0.179 meV/K. At 300 K the magnitude is still about 12 % below that limit, so a straight line fitted near room temperature would not yet have the classical slope. The tangent at 300 K meets T = 0 about 13 meV below the static gap.

**Thermal expansion belongs in the coefficients**

So far the a_i were given. If they come from frozen displacements at fixed volume, expansion must be added. Let v be the relative volume change from the static lattice, B the bulk modulus, V the volume per formula unit and N_i the number of modes of group i in it. Take ω_i(v) = ω_i(1 − γv), with one Grüneisen number γ. The free energy is

F(v) = BVv²/2 + Σ N_i f(ω_i(v)), f(ω) = ħω/2 + kT ln(1 − exp(−ħω/kT)).

Differentiation gives df/dω = ħ/2 + ħ/(exp(x) − 1) = ħ(n + 1/2). Setting dF/dv = 0 and taking the occupations at the unshifted frequencies, which is correct to lowest order in the small strain,

v = Σ N_i γ ħω_i(n_i + 1/2)/(BV).

With D = dE/d ln V the gap changes by Dv. This has the same form in n_i + 1/2 as before, so the constant-pressure coefficient is

a_i = a_i(fixed volume) + D N_i γ ħω_i/(BV).

The theorem therefore holds with expansion included to this order, provided that the total coefficients still satisfy a1 > 0 and a2 < 0. When γ and N_i are equal for both groups, the same number DN_iγ/(BV) is added to both a_i/ħω_i. For D < 0 and γ > 0 this weakens the positive ratio and strengthens the negative one, so it favours r < 1 as long as a1 stays positive.

Rough inputs are B = 60 GPa, V = 0.085 nm³, six modes in each group, γ = 1 and a gap pressure coefficient of 40 meV/GPa. Then D = −60 × 40 meV = −2.40 eV and BV = 31.8 eV. The expansion parts are −3.6 meV in a1 and −11.8 meV in a2. If the chosen coefficients are constant-pressure totals, their fixed-volume parts are 11.6 and −68.2 meV, and these alone would put the maximum at 104 K instead of 73 K. With these inputs, leaving out expansion would misplace the maximum by about 31 K. The first-order strain at 300 K is 0.0102, against 0.0103 from direct minimization of F.

**Spectra instead of two sharp lines**

A crystal has acoustic modes down to zero frequency. A uniform translation cannot change the gap. As a simple model, let a long acoustic wave change the gap in proportion to its mean squared strain. Strain is proportional to wave number q times displacement, so the coefficient scales as q²/ω, which is proportional to ω. With a density of modes proportional to ω², the weight of the coefficient grows as ω³.

This model leaves out the mixing of the band edge with nearby states of the same band. Their energy distance also shrinks as q², so a frozen long wave can keep a finite g. At a simple band edge this mixing pushes the conduction minimum down and the valence maximum up, so its part of g is negative, against the positive weight assumed below. In a piezoelectric crystal such as AgGaS2, the electric field of the wave adds a further coupling. The low-temperature power law of a real crystal can therefore differ from the one found here.

I replace the lower line by the normalized weight 4w³/Ω⁴ for quantum energies w from 0 to Ω. The mean of 1/w is 4/(3Ω), so Ω = 4ħω1/3 = 10.67 meV keeps both a1 and the classical response. At low temperature the shift becomes

a1 ∫ from 0 to ∞ of (4w³/Ω⁴)/(exp(w/kT) − 1) dw = (4π⁴/15) a1 (kT/Ω)⁴.

In this model the exponential onset gives way to a T⁴ law. The maximum barely moves: 73.0 K, with a rise of 1.86 meV. The onset is sensitive to the shape of the lower spectrum, while in this example the maximum hardly responds to it. This assumes that the acoustic weight is positive. A negative one would win over any exponential at low enough temperature, and the gap would first fall. It would rise afterwards only if the positive modes were strong enough to outweigh the negative ones at some higher temperature.

Spreading the upper coefficient evenly from 19.5 to 32.5 meV, with its total fixed, lowers the maximum to 69.2 K.

**Anharmonic corrections**

Let the thermal strain soften both frequencies while g is held fixed, and take the whole of a_i to come from g. Then a_i grows as 1/ω_i. The maximum moves to 72.9 K and the gap at 300 K falls by a further 0.76 meV, about 3 % of the model's change of −24.1 meV.

A gap term quadratic in occupation, b(n1 + 1/2)², lies outside the theorem. For an assumed b = ±0.40 meV, 5 % of a1, the maximum lies at 76.7 K or 70.1 K. Such a term grows as T² and must in the end overtake the linear ones. With b > 0 the gap would turn upward again at high enough temperature (near 1900 K for b = +0.40 meV, above the melting point of the crystal), so uniqueness belongs to the linear model.

**Beside the real crystal**

AgGaS2 has a gap of roughly 2.7 eV, and silver chalcopyrites are known for a small rise of the gap at low temperature followed by a fall. The model has this shape, but its 73 K and 1.8 meV follow from chosen inputs and are not predictions for the crystal. The expansion estimate also rests on a single isotropic strain with γ = 1 for all modes, which is a crude assumption. The crystal is uniaxial, its expansion is anisotropic, and low modes may have negative γ. With D < 0, a negative γ would make the expansion part of a1 positive instead of negative. The 31 K difference found above belongs to the assumed inputs and is not an error bar. Scaling all γ down by a common factor reduces the difference, to about 13 K for γ = 0.5. A small net expansion does not guarantee a small difference, however. With γ = −2 for the lower group and +2 for the upper, the net volume change between 0 and 300 K is less than half as large, yet the fixed-volume maximum lies about 34 K below 73 K.

For an optical element whose absorption edge should hold still, the maximum is the favourable working point, provided that the edge follows this gap and that pressure is constant. If the absorption tail below the gap broadens on heating, the edge is already moving down at the gap maximum, and its own stationary point lies at a lower temperature or, if broadening by the low modes outweighs a1, does not exist. In the example the gap stays within about 0.7 meV of its peak between 50 and 100 K. The same flatness makes the edge a poor thermometer there, and below 117.5 K one gap value above the zero-temperature gap belongs to two temperatures, except at the peak. The full set of values is in the numerical output.

Calculated quantities

```
random sets with / without maximum: 40 / 40
quantum energies: 8.0, 26.0 meV
gap coefficients a1, a2: 8.0, -80.0 meV
static gap: 2.750 eV
Boltzmann constant: 0.086173 meV/K
a1/w1, |a2|/w2: 1.0000, 3.0769
ratio r: 0.3250
threshold |a2| for a maximum: 26.00 meV
required sinh ratio: 5.7009
T_max from condition: 73.212 K
T_max from grid diagonalization: 73.212 K
kT at maximum: 6.3089 meV
lower, upper bound on T_max: 60.00, 78.17 K
n1, n2 at maximum: 0.39156, 0.01649
a1*n1 at maximum: 3.1324 meV
a2*n2 at maximum: -1.3195 meV
gap rise from 0 K to maximum: 1.8130 meV
zero-point shift: -36.00 meV
gap at 0 K: 2.71400 eV
gap at maximum: 2.71581 eV
return to 0 K gap at: 117.51 K
20 K: gap change 0.078 meV, slope 0.0182 meV/K
50 K: gap change 1.289 meV, slope 0.0419 meV/K
100 K: gap change 1.111 meV, slope -0.0504 meV/K
150 K: gap change -3.021 meV, slope -0.1078 meV/K
200 K: gap change -9.182 meV, slope -0.1355 meV/K
300 K: gap change -24.081 meV, slope -0.1584 meV/K
high-temperature slope limit: -0.1790 meV/K
rough bulk modulus: 60 GPa
rough volume per formula unit: 0.085 nm3
assumed Grueneisen number: 1.0
modes per group and formula unit: 6
rough gap pressure coefficient: 40 meV/GPa
D = dE/dlnV: -2.40 eV; B*V: 31.83 eV
high-T volume expansion: 3.25e-05 1/K
strain at 300 K, minimized: 0.01029
strain at 300 K, first order: 0.01019
expansion part of a1, a2: -3.62, -11.76 meV
constant-volume a1, a2: 11.62, -68.24 meV
T_max at constant volume: 104.02 K
acoustic-like cutoff: 10.67 meV
T_max, acoustic-like lower spectrum: 72.97 K
gap rise, same spectrum: 1.862 meV
upper band edges: 19.5, 32.5 meV
T_max, upper band spread evenly: 69.22 K
T_max with mode softening: 72.85 K
softening effect on gap at 300 K: -0.759 meV
assumed quadratic coefficient: +/-0.40 meV
T_max with quadratic term +, -: 76.65, 70.09 K
```
